\section*{Hydrogen-Abstraction Barriers from Two Crossing Parabolas and the Evans–Polanyi Slope, part 1}

(Sections cited here and not found follow in the second part.)

\section{The crossing of two equal parabolas}

When photoresist is stripped from a porous SiCOH dielectric in a plasma, radicals enter the pores and meet methyl groups bound to silicon. These groups keep the film hydrophobic and its permittivity low. A radical $\mathrm{X}$ can pull a hydrogen atom off a methyl group,
\begin{equation}
\mathrm{Si{-}CH_3}+\mathrm{X}\;\rightarrow\;\mathrm{Si{-}CH_2^{\bullet}}+\mathrm{H{-}X},
\end{equation}
and the carbon radical left behind is open to further attack. Oxygen atoms, hydrogen atoms, hydroxyl and fluorine can all do this, but not equally fast. The energy released follows from the strengths of the bond broken and the bond made. The rate depends on the barrier between them, which bond strengths alone do not give. The question is how the barrier changes when the reaction energy changes.

A simple model answers it. Let $x$ be a coordinate that measures the progress of the hydrogen atom from carbon to $\mathrm{X}$. Consider two electronic bonding patterns, each kept fixed while $x$ varies. In the first the hydrogen is bonded to carbon, and in the second it is bonded to $\mathrm{X}$. The energy curve of a fixed bonding pattern is called a diabat. Near its minimum each curve is a parabola, and the model extends both parabolas as far as their crossing:
\begin{align}
V_1(x)&=\tfrac12 kx^2, \label{v1}\\
V_2(x)&=\tfrac12 k(x-d)^2+H. \label{v2}
\end{align}
The zero of energy is the reactant minimum, at $x=0$. The product minimum is at $x=d$, with $d>0$. Both curves have the same curvature $k>0$, which is an assumption about the two bonds. The reaction energy $H$ is the energy of the product minimum minus that of the reactant minimum, so it is negative when the reaction releases energy. It is a difference of potential energies. A measured reaction enthalpy also contains vibrational and thermal contributions, which have to be removed before it is used as $H$.

At each $x$ the system is taken to follow the lower of the two curves. This is the limit in which the bonding pattern can change at the crossing but the mixing of the two patterns does not yet alter the energy there. The crossing $x^*$ is found from $V_1(x^*)=V_2(x^*)$. Expanding the square in $V_2$ gives
\begin{equation}
\tfrac12 kx^{*2}=\tfrac12 kx^{*2}-kdx^*+\tfrac12 kd^2+H .
\end{equation}
Because the curvatures are equal, the quadratic terms cancel. A linear equation remains, $kdx^*=\tfrac12kd^2+H$, and division by $kd$ yields
\begin{equation}
x^*=\frac d2+\frac{H}{kd}. \label{xstar}
\end{equation}
There is therefore one crossing. It lies midway between the minima when $H=0$, and it moves towards the reactant when $H$ is negative.

The height of the crossing above the reactant minimum is $V_1(x^*)$, since $V_1(0)=0$. Taking the factor $d/2$ out of the bracket,
\begin{align}
E^\ddagger&=\frac k2\left(\frac d2+\frac H{kd}\right)^2
=\frac k2\,\frac{d^2}{4}\left(1+\frac{2H}{kd^2}\right)^2 \nonumber\\
&=\frac{kd^2}{8}\left(1+\frac{2H}{kd^2}\right)^2 .
\end{align}
At $H=0$ this reduces to the intrinsic barrier
\begin{equation}
E_0=\frac{kd^2}{8}. \label{e0}
\end{equation}
Hence $kd^2=8E_0$ and $2H/(kd^2)=H/(4E_0)$, so that
\begin{equation}
\boxed{E^\ddagger=E_0\left(1+\frac{H}{4E_0}\right)^2,\qquad |H|\le 4E_0.} \label{barrier}
\end{equation}
The energy $4E_0=kd^2/2$ has a direct meaning. It is the cost of distorting the reactant to the product geometry while the old bonding pattern is kept.

The restriction on $H$ comes from the position of the crossing. Dividing \eqref{xstar} by $d$ and using $kd^2=8E_0$,
\begin{equation}
\frac{x^*}{d}=\frac12+\frac{H}{8E_0}
=\frac12\left(1+\frac{H}{4E_0}\right). \label{position}
\end{equation}
The condition $0\le x^*\le d$ is the same as $-4E_0\le H\le4E_0$. Inside this range the lower curve rises along $V_1$ from the reactant minimum to $x^*$ and then falls along $V_2$ to the product minimum. The crossing is thus the highest point of the path, and its height is the barrier.

At $H=-4E_0$ the crossing reaches the reactant minimum and the barrier vanishes. For still more negative $H$ the crossing lies at $x^*<0$, behind the reactant. The difference of the curves shows what happens then:
\begin{equation}
V_2-V_1=\tfrac12kd^2-kdx+H=kd\,(x^*-x).
\end{equation}
It is negative for all $x>x^*$, hence already at $x=0$. The lower curve at the reactant geometry belongs to the product pattern and runs downhill to $x=d$. There is no barrier, although the square in \eqref{barrier} grows again. Its second branch is the height of a crossing that the path on the lower curve never visits.

At the other end, $H=4E_0$, the crossing reaches the product minimum and the barrier equals $4E_0=H$. The whole climb is then the reaction energy, and the way back has no barrier. For larger $H$ the point $x=d$ on $V_2$ lies above $V_1$, so the product is no longer a separate minimum of the lower curve.

The response of the barrier to the reaction energy follows by differentiating \eqref{barrier} with $k$ and $d$, and therefore $E_0$, held fixed:
\begin{equation}
\frac{dE^\ddagger}{dH}
=2E_0\left(1+\frac H{4E_0}\right)\frac1{4E_0}
=\frac12\left(1+\frac H{4E_0}\right)=\frac{x^*}{d}. \label{slope}
\end{equation}
This is the Evans--Polanyi slope, and at $H=0$ it is one half. Its equality with the relative position of the crossing can be seen from the curves. Raising $V_2$ by a small amount $\delta H$ moves the crossing to the right by $\delta x=\delta H/(kd)$, according to \eqref{xstar}. The crossing climbs along $V_1$, whose slope there is $kx^*$, so the barrier rises by $kx^*\delta x=(x^*/d)\,\delta H$. A strongly exothermic reaction has an early crossing, on the gentle lower part of $V_1$, and its barrier responds weakly. A strongly endothermic one has a late crossing, and its barrier follows the reaction energy almost one for one.

The usual Evans--Polanyi relation is a straight line. Multiplying out the square in \eqref{barrier} shows what the line leaves out:
\begin{equation}
E^\ddagger=E_0+\frac H2+\frac{H^2}{16E_0}. \label{expanded}
\end{equation}
The last term is the entire difference between the parabola and its tangent at $H=0$. It is never negative, so the tangent underestimates the barrier of the model for either sign of $H$. The slope itself departs from one half by $H/(8E_0)$, and it stays within $0.1$ of one half as long as $|H|<0.8E_0$.

A line drawn through data at two reaction energies $H_a$ and $H_b$ is not the tangent. Subtracting \eqref{expanded} at the two values and dividing by $H_b-H_a$ gives
\begin{equation}
\frac{E^\ddagger(H_b)-E^\ddagger(H_a)}{H_b-H_a}
=\frac12+\frac{H_b^2-H_a^2}{16E_0(H_b-H_a)}
=\frac12+\frac{H_a+H_b}{16E_0}. \label{chord}
\end{equation}
A series of exothermic reactions therefore gives a slope below one half even when every member obeys the model.

The reverse reaction starts from the product minimum, whose energy is $H$. Its barrier is $V_2(x^*)-H=\tfrac12k(x^*-d)^2$. From \eqref{xstar}, $x^*-d=-\tfrac d2+\tfrac H{kd}$, and the sign disappears on squaring:
\begin{equation}
E^\ddagger_{\rm rev}=\frac k2\left(\frac d2-\frac H{kd}\right)^2
=E_0\left(1-\frac H{4E_0}\right)^2. \label{reverse}
\end{equation}
The reverse barrier is the forward formula with the sign of $H$ changed. In the difference of the two squares only the cross terms survive, so $E^\ddagger-E^\ddagger_{\rm rev}=4E_0\cdot H/(4E_0)=H$, as energy conservation requires.

These two facts give the slope at thermoneutrality without using the parabolas. Suppose that some smooth function $B(H)$ describes a family of reactions in which each reverse reaction belongs to the same family, with reaction energy $-H$. Then
\begin{equation}
B(H)-B(-H)=H. \label{symmetry}
\end{equation}
Differentiation gives $B'(H)+B'(-H)=1$, and at $H=0$ this is $2B'(0)=1$. The value one half thus rests on the symmetry between forward and reverse reactions. The parabolas add the way in which the slope changes away from $H=0$.

The intrinsic barrier can be recovered from one reaction when both of its barriers are known. Within the range of validity both brackets in \eqref{barrier} and \eqref{reverse} are non-negative, so the square roots add to $\sqrt{E^\ddagger}+\sqrt{E^\ddagger_{\rm rev}}=2\sqrt{E_0}$, and
\begin{equation}
E_0=\left(\frac{\sqrt{E^\ddagger}+\sqrt{E^\ddagger_{\rm rev}}}{2}\right)^2. \label{recover}
\end{equation}

For the methyl groups of a SiCOH film, take $k=1600\ \mathrm{eV/nm^2}$ and $d=0.05\ \mathrm{nm}$ as round model parameters. Then
\begin{equation}
E_0=\frac{1600\times(0.05)^2}{8}\ \mathrm{eV}=0.50\ \mathrm{eV}
\end{equation}
or $48\ \mathrm{kJ/mol}$, and the formula holds up to $|H|=2.0\ \mathrm{eV}$. The reaction energies used here are rough values from bond enthalpies. Their vibrational part, which is below 0.1 eV for hydroxyl and between 0.1 and 0.2 eV for the other three, has not been removed. For the oxygen and hydrogen atoms it is comparable with the value itself, and for oxygen even the sign of $H$ is uncertain. The values are $-0.1$ eV for an oxygen atom, $-0.2$ eV for a hydrogen atom, $-0.8$ eV for hydroxyl and $-1.5$ eV for fluorine. All four radicals are given the same $k$ and $d$. With $4E_0=2$ eV the barriers are
\begin{align}
\mathrm{O}:&\quad 0.5\,(1-0.05)^2=0.451\ \mathrm{eV},\nonumber\\
\mathrm{H}:&\quad 0.5\,(1-0.10)^2=0.405\ \mathrm{eV},\nonumber\\
\mathrm{OH}:&\quad 0.5\,(1-0.40)^2=0.180\ \mathrm{eV},\nonumber\\
\mathrm{F}:&\quad 0.5\,(1-0.75)^2=0.031\ \mathrm{eV}. \label{four}
\end{align}
In $\mathrm{kJ/mol}$ they are about 44, 39, 17 and 3. The local slopes $x^*/d$ are 0.475, 0.45, 0.30 and 0.125.

The tangent $E_0+H/2$ gives 0.450 eV for the oxygen atom, which agrees with the parabola to about a millielectronvolt. For hydroxyl it gives 0.10 eV instead of 0.18 eV. For fluorine it gives $-0.25$ eV, which cannot be a barrier. The chord from oxygen to fluorine has the slope $0.5-1.6/8=0.30$ by \eqref{chord}, well below one half.

At $T=300$ K the thermal energy is $k_{\rm B}T=0.0259$ eV, where $k_{\rm B}$ is Boltzmann's constant. If the rate constant is a prefactor times $\exp(-E^\ddagger/k_{\rm B}T)$, the exponential factors for O, H, OH and F are about $3\times10^{-8}$, $2\times10^{-7}$, $9\times10^{-4}$ and $0.3$. With equal prefactors, hydroxyl would react roughly $4\times10^4$ times faster than atomic oxygen, and fluorine roughly $10^7$ times faster. The fluorine barrier is only $1.2\,k_{\rm B}T$, so the supply of fluorine and the prefactor matter more for its rate than the barrier does.

The reverse barriers concern the simplest kind of repair, in which the carbon radical takes a hydrogen atom back from the molecule $\mathrm{H{-}X}$. They are 0.55 eV for OH, 0.61 eV for $\mathrm{H_2}$, 0.98 eV for water and 1.53 eV for HF. In this model the radicals that attack most easily leave the products least able to undo the damage. This repair restores a methyl group that has lost one hydrogen atom. It does not replace a methyl group that has left the film.

For two equal parabolas, the intrinsic barrier and the reaction energy fix the barrier, and its slope equals the relative position of the crossing, which is one half at $H=0$. It remains to estimate what changes when radicals have different intrinsic barriers, when the curvatures are unequal, when the bonding patterns mix, and when the hydrogen nucleus moves quantum mechanically.

Numerical values quoted here were computed with a short program.
